# Bounding spectral weight from imaginary-time data by linear programming

## The problem

A ground-state Monte Carlo calculation gives a correlation function at imaginary times \(\tau_j=j\delta\), \(j=1,\dots,N\). At zero temperature

\[
G(\tau)=\int_0^\infty e^{-\tau\omega}\,d\mu(\omega),\qquad \mu\ge 0,\qquad G(0)=\mu([0,\infty))=1 ,
\]

where \(d\mu=A(\omega)\,d\omega\) plus possible delta peaks, and the sum rule \(G(0)=1\) is known without error. The data are \(D_j=G_j+n_j\), with \(G_j=G(\tau_j)\) and Gaussian noise \(n_j\) of zero mean, known standard deviation \(\sigma_j\) and possibly correlated between times. The aim is to bound \(\mu(W)\), the weight in a window \(W=[a,b]\), without choosing a shape for the spectrum.

The numerical parts use a gapped model with energies in an arbitrary unit \(E\) and times in \(1/E\). It has a delta peak at \(\omega=1\) with weight 0.6 and a semicircular continuum of centre \(c=4\), half-width \(R=1.5\) and weight 0.4. There are \(N=20\) times with \(\delta=0.3\), and \(\sigma_j=10^{-4}\). The numerical output follows the text.

## (a) The data and their error box

**Question.** Find \(G(\tau)\) for the model. Then choose half-widths \(\eta_j\) such that all conditions \(|G_j-D_j|\le\eta_j\) hold together with probability at least \(1-\alpha\), whatever the noise correlations.

**Answer.** The normalized semicircle has density \(2\sqrt{R^2-(\omega-c)^2}/(\pi R^2)\). With \(\omega=c-R\cos\theta\) and \(z=R\tau\), its Laplace transform is

\[
e^{-c\tau}\,\frac{2}{\pi}\int_0^\pi \sin^2\theta\,e^{z\cos\theta}\,d\theta .
\]

The Bessel function \(I_1(z)=\pi^{-1}\int_0^\pi e^{z\cos\theta}\cos\theta\,d\theta\) becomes, after integration by parts, \(I_1(z)=(z/\pi)\int_0^\pi e^{z\cos\theta}\sin^2\theta\,d\theta\). Hence

\[
G(\tau)=0.6\,e^{-\tau}+0.4\,e^{-4\tau}\,\frac{2I_1(1.5\tau)}{1.5\tau}.
\]

For the box take \(\eta_j=z_b\sigma_j\). One condition fails with probability \(2[1-\Phi(z_b)]\), where \(\Phi\) is the normal distribution function. The probability of a union is at most the sum of the probabilities, for any correlations, so it suffices that

\[
2N[1-\Phi(z_b)]=\alpha\quad\Rightarrow\quad z_b=\Phi^{-1}\!\left(1-\frac{\alpha}{2N}\right).
\]

For \(\alpha=0.01\) and \(N=20\), \(z_b=3.4808\) and \(\eta_j=3.48\times10^{-4}\). In 20000 synthetic data sets the box contained the true \(G\) in a fraction 0.9928.

The box bounds derived below are rigorous on the condition that the box contains \(G\). A systematic bias, or an underestimated \(\sigma_j\), lies outside this guarantee. One event supports the bounds for all windows at once, so examining several windows costs no further confidence.

## (b) A certificate for an upper bound

**Question.** Put \(x=e^{-\delta\omega}\). Show how a polynomial in \(x\) can prove an upper bound on \(\mu(W)\), and obtain a lower bound in the same way.

**Answer.** Since \(e^{-\tau_j\omega}=x^j\), the data constrain the moments \(G_j=\int x^j\,d\mu\). The half-line of frequencies, with \(\omega=\infty\) added as \(x=0\), becomes \([0,1]\), so no cutoff is needed. Let

\[
P(x)=y_0+\sum_{j=1}^N y_jx^j,\qquad P(e^{-\delta\omega})\ge \mathbf 1_W(\omega)\quad\text{for all }\omega\ge0,
\]

where \(\mathbf 1_W\) is 1 in the window and 0 outside. Integration against the nonnegative measure preserves the inequality:

\[
\mu(W)\le\int P\,d\mu=y_0+\sum_j y_jG_j .
\]

The first term used the sum rule. Writing \(G_j=D_j+(G_j-D_j)\) and using \(y_j(G_j-D_j)\le|y_j|\eta_j\),

\[
\mu(W)\le B(P)\equiv y_0+\sum_{j=1}^N\left(y_jD_j+\eta_j|y_j|\right). \tag{1}
\]

If \(Q\) satisfies the same requirement for the complement \(W^c\), then \(\mu(W)=1-\mu(W^c)\ge1-B(Q)\).

The window edges need no separate treatment. By continuity \(Q\ge1\) also at every edge with \(\omega>0\), so the lower bound holds even when those edges are left out of the window. The upper bound holds for the closed one.

## (c) The linear program

**Question.** Derive the search for the best \(P\) as the dual of a search over spectra. What do the extremal spectra look like?

**Answer.** Place weights \(p_i\ge0\) at points \(x_i\), and let \(f_i=1\) inside the window and 0 outside. The primal program is

\[
\max_{p\ge0}\sum_i f_ip_i,\qquad \sum_ip_i=1,\qquad \Big|\sum_ip_ix_i^j-D_j\Big|\le\eta_j .
\]

Attach a multiplier \(y_0\) to the sum rule, and \(u_j,v_j\ge0\) to the upper and lower sides of the box. The Lagrangian is

\[
\begin{aligned}
L={}&\sum_if_ip_i+y_0\Big(1-\sum_ip_i\Big)+\sum_ju_j\Big(D_j+\eta_j-\sum_ip_ix_i^j\Big)\\
&+\sum_jv_j\Big(\sum_ip_ix_i^j-D_j+\eta_j\Big).
\end{aligned}
\]

With \(y_j=u_j-v_j\), collecting the terms in \(p_i\) gives

\[
L=y_0+\sum_j\left[y_jD_j+\eta_j(u_j+v_j)\right]+\sum_ip_i\left[f_i-P(x_i)\right].
\]

Its maximum over \(p_i\ge0\) is finite only if \(P(x_i)\ge f_i\), and the last sum then contributes zero. At fixed \(y_j\) the smallest \(u_j+v_j\) is \(|y_j|\), reached when one of the two vanishes. The dual program therefore minimizes \(B(P)\) subject to \(P(x_i)\ge f_i\). Linear-programming duality makes the two optima equal on a given grid whenever an allowed spectrum exists.

For any allowed spectrum and any valid \(P\), adding and subtracting \(\int P\,d\mu\) gives

\[
B(P)-\mu(W)=\int(P-\mathbf 1_W)\,d\mu+\sum_j\left[\eta_j|y_j|-y_j(G_j-D_j)\right]. \tag{2}
\]

Here \(G_j\) are the moments of that allowed spectrum. Both terms are nonnegative. If a spectrum attains the bound, both vanish, so its weight sits where \(P=\mathbf 1_W\). A nonconstant polynomial has finitely many such points, and the extremal spectrum is then a finite set of delta peaks. These peaks show what the data permit; they are not an estimate of the physical line shape.

## (d) From a grid to all frequencies

**Question.** Why is the optimum on a frequency grid not yet a rigorous bound? Repair it and prove the repaired inequality.

**Answer.** A grid admits fewer spectra than the continuous problem, so its maximum can be too small. In dual terms, \(P\) may dip below \(\mathbf 1_W\) between grid points. If the deepest shortfall is at most \(\varepsilon\), replace \(y_0\) by \(y_0+\varepsilon\). The inequality then holds everywhere and \(B\) rises by \(\varepsilon\), because the total weight is one.

A dense sample suggests \(\varepsilon\) but does not prove it. On each interval \([l,r]\) where \(\mathbf 1_W\) is constant, set \(x=l+(r-l)t\) and write \(P-\mathbf 1_W=\sum_{k=0}^Na_kt^k\). Multiplying \(t^k\) by \([t+(1-t)]^{N-k}=1\) gives

\[
t^k=\sum_{i=k}^N\binom{N-k}{i-k}t^i(1-t)^{N-i}.
\]

Since \(\binom{N-k}{i-k}/\binom Ni=\binom ik/\binom Nk\),

\[
P-\mathbf 1_W=\sum_{i=0}^N b_i\binom Ni t^i(1-t)^{N-i},\qquad
b_i=\sum_{k=0}^i\frac{\binom ik}{\binom Nk}\,a_k .
\]

The functions multiplying \(b_i\) are nonnegative on \([0,1]\) and sum to one. If all \(b_i>0\), the polynomial is positive on the whole interval. If some are not, the interval is halved and the criterion applied to each half; a nonpositive endpoint value disproves positivity, and \(\varepsilon\) must be raised. Done in rational arithmetic, this is a proof for the stored coefficients. The window edges \(e^{-\delta a}\) and \(e^{-\delta b}\) and the final sum \(B(P)\) are still rounded to machine precision, with effects far below the digits quoted here.

The grid spectrum gives an inner value and the repaired polynomial an outer one, with the optimal bound between them. For \(W=[0.5,1.75]\) the upper pair is 0.663988 and 0.663989.

A coarse grid of spacing \(0.25\,E\) gives a maximum of only 0.657644, although it contains both window edges and the true peak position. An allowed spectrum with weight 0.663988 exists, so the coarse value is not a bound. It is too low by 0.0063.

## (e) Reading the bounds

**Question.** Evaluate the certificate for the peak window \([0.5,1.75]\), interpret its extremal spectra, and compare other windows.

**Answer.** The three parts of (1) give

\[
B(P)=0.75798-0.13417+0.04019=0.6640 .
\]

The term 0.04019 is the penalty for the error box. With the lower certificate,

\[
0.5424\le\mu([0.5,1.75])\le0.6640,
\]

while the true weight is 0.6.

The computed spectra of largest and smallest weight have the same three peaks, to the digits printed:

- \(\omega=0.973\,E\), weight 0.54248;
- \(\omega=1.750\,E\), weight 0.12151;
- \(\omega=4.366\,E\), weight 0.33601.

The middle peak sits on the window edge. Counted inside, it gives \(0.54248+0.12151=0.66399\); counted outside, it leaves 0.54248. The whole uncertainty is thus the weight that the data allow at the edge \(1.75\,E\), where the true spectrum is empty.

For the closed window the smaller value is a limit. Mixing in a little of a spectrum strictly inside the box creates room to move the edge peak slightly outward.

Bounds quoted to three decimals, here and below, and those printed in the output are rounded to the nearest digit; the proof applies to the unrounded values.

| Window (\(E\)) | Lower | True | Upper |
|---|---:|---:|---:|
| \([0,0.5]\) | 0.000 | 0.000 | 0.011 |
| \([0.9,1.1]\) | 0.000 | 0.600 | 0.630 |
| \([2,6]\) | 0.272 | 0.400 | 0.439 |
| \([3.5,4.5]\) | 0.000 | 0.167 | 0.397 |

The narrow peak window holds 60% of the true weight, yet its lower bound is zero. The inner and outer values were tested to agree within \(10^{-3}\), so some allowed spectrum has at most about that much weight there. These data establish substantial weight between 0.5 and \(1.75\,E\), but not a narrow peak at \(1\,E\). A zero lower bound is a statement about resolution, not evidence that the weight is absent.

## (f) Can the data prove a gap?

**Question.** Bound the weight below \(\omega_g\) with a single time. Then decide whether data with finite errors can prove that this weight vanishes. What does a gap known beforehand change?

**Answer.** Take \(P=e^{\omega_g\tau_j}x^j=e^{(\omega_g-\omega)\tau_j}\). It is nonnegative, and at least one for \(\omega\le\omega_g\), so (1) gives

\[
\mu([0,\omega_g])\le\min_j e^{\omega_g\tau_j}(D_j+\eta_j).
\]

For \(\omega_g=0.5\,E\) the minimum is at the last time, \(\tau=6/E\):

\[
e^{3}(0.001488+0.000348)=0.037 .
\]

The linear program combines all times and lowers this to 0.011.

It cannot reach zero if the true \(G\) lies strictly inside the box. Mix in a peak at any \(\omega_0<\omega_g\):

\[
\mu_s=(1-s)\mu+s\,\delta_{\omega_0},\qquad G_j^{(s)}=G_j+s\,d_j,\qquad d_j=e^{-\omega_0\tau_j}-G_j ,
\]

where \(\delta_{\omega_0}\) is a unit peak at \(\omega_0\). Each moment changes continuously with \(s\), so a small \(s>0\) is allowed.

In the model take \(\omega_0=0.25\,E\). All true weight lies at higher energy, hence \(d_j>0\) and only the upper sides of the box can be violated. The largest admixture is

\[
s_{\max}=\min_j\frac{D_j+\eta_j-G_j}{d_j}=2.6\times10^{-4}.
\]

This is much less than 0.011, but here the position of the added peak and the shape of the rest of the spectrum were both fixed. The linear program may choose both. The data therefore limit the weight in the gap; a strict gap has to come from other knowledge.

If the spectrum is known to vanish below \(\Delta\), then \(P\) need satisfy its inequality only for \(x\le e^{-\delta\Delta}\). More polynomials qualify, so the optimal bound cannot get worse. For the peak window and \(\Delta=0.8\,E\) it does not improve either: the result remains 0.5424 to 0.6640. The reason is visible in (e), where the extremal spectra have no weight below \(0.8\,E\) and so remain allowed.

## (g) How the bounds depend on the errors

**Question.** Let \(w(\eta)\) be the difference between the optimal upper and lower bounds for a box centred on the true \(G\). By how much can \(w\) shrink when all \(\eta_j\) are reduced by a factor ten? What does noise in the centre do?

**Answer.** Let \(\mu_1\) be allowed for centre and half-widths \((D^{(1)},\eta^{(1)})\), and \(\mu_2\) for \((D^{(2)},\eta^{(2)})\). By the triangle inequality \(t\mu_1+(1-t)\mu_2\), with \(0\le t\le1\), is allowed for the same mixture of centres and half-widths. Its window weight is the mixture of the two weights. The optimal upper bound is therefore concave in \((D,\eta)\), the lower bound is convex, and their difference is concave. With the centre fixed at \(G\),

\[
w(t\eta)\ge t\,w(\eta)+(1-t)\,w(0)\ge t\,w(\eta).
\]

A tenfold reduction of the errors thus narrows the interval at most tenfold. For the peak window the computed intervals are:

| \(\sigma\) | Lower | Upper | Width |
|---|---:|---:|---:|
| \(10^{-3}\) | 0.291 | 0.821 | 0.530 |
| \(10^{-4}\) | 0.526 | 0.673 | 0.147 |
| \(10^{-5}\) | 0.582 | 0.631 | 0.049 |

The gains are factors of 3.6 and 3.0. If \(\sigma\) falls as the inverse square root of the sampling effort, each row costs a hundred times the effort of the one before.

The noisy data gave a width of 0.122, less than the 0.147 of the centred box with the same \(\sigma\). Concavity shows that this is no contradiction. If the noise \(n\) lies within the box, the centres \(G+n\) and \(G-n\) both admit the true spectrum, and the average of their two widths is at most the width for centre \(G\). A single noisy interval may still be wider.

## (h) Reusing a certificate

**Question.** Polynomials \(P\) and \(Q\) were found from pilot data and are applied to new, independent data with known covariance \(C_{jk}=\langle n_jn_k\rangle\). Which errors replace the box penalties?

**Answer.** For fixed coefficients, \(y_0+\sum_jy_jD_j\) is a single Gaussian variable if the noise is jointly Gaussian. Its mean is \(\int P\,d\mu\ge\mu(W)\) and its variance is

\[
s_P^2=\Big\langle\Big(\sum_jy_jn_j\Big)^2\Big\rangle=\sum_{jk}y_jC_{jk}y_k .
\]

Allowing each side a failure probability \(\alpha/2\), with \(z_p=\Phi^{-1}(1-\alpha/2)\) and \(q_j\) the coefficients of \(Q\), the interval

\[
1-q_0-\sum_jq_jD_j-z_ps_Q\;\le\;\mu(W)\;\le\;y_0+\sum_jy_jD_j+z_ps_P
\]

holds with probability at least \(1-\alpha\).

In the example the noise correlation decays exponentially with a time constant of \(1/E\), and \(z_p=2.576\). For the upper bound \(s_P=0.00576\), so the allowance is \(2.576\times0.00576=0.0148\) instead of 0.0402. Averaged over new data sets, the peak window receives the interval 0.555 to 0.651.

The observed coverage is 1.0000 to four decimals, above the required 0.99, and the reason can be read off. The mean upper estimate before its allowance is \(0.6505-0.0148=0.6357\), already 0.0357, or about six standard errors, above the true weight. This excess is \(\int(P-\mathbf 1_W)\,d\mu\), the first term of (2) for the true spectrum. Validity for every spectrum makes it nonnegative but does not fix its size: the linear program minimizes the excess and the error terms in (2) together, not the excess alone. With smaller errors it can choose a polynomial with less excess. In (g) the centred box with \(\sigma=10^{-5}\) has the upper bound 0.631, so the excess there is at most 0.031. On the lower side \(s_Q=0.00984\), and the mean estimate before its allowance is \(0.5546+0.0253=0.5799\), about two standard errors below the true weight. With the allowance of 2.576 standard errors, a failure on that side needs a fluctuation of about 4.6 standard errors.

Independence is essential. The linear program selects coefficients that make \(\sum_jy_jD_j\) favourable for its own data, so the fixed-coefficient error formula does not apply to them. On the pilot data the upper estimate was \(0.75798-0.13417=0.6238\), about two standard errors below its mean of 0.6357. For those data the box bound (1) remains valid, since it holds for every choice of coefficients at once.

## Values computed for the example and the checks

```
peak: energy 1.00 E, weight 0.60
continuum: 2.50 to 5.50 E, weight 0.40
times: 20, spacing 0.30 1/E, last 6.00 1/E
sigma 1.0e-04, noise correlation time 1.0 1/E
box factor z 3.4808, half-width eta 3.4808e-04
tau 0.3 1/E: exact G 0.568044, data 0.568076
tau 1.5 1/E: exact G 0.135644, data 0.135609
tau 3.0 1/E: exact G 0.029889, data 0.029658
tau 6.0 1/E: exact G 0.001487, data 0.001488
gap [0.0,0.5] E: lower 0.00000, true 0.00000, upper 0.01119
peak [0.5,1.75] E: lower 0.54248, true 0.60000, upper 0.66399
narrow peak [0.9,1.1] E: lower 0.00000, true 0.60000, upper 0.62972
continuum [2.0,6.0] E: lower 0.27205, true 0.40000, upper 0.43929
slice [3.5,4.5] E: lower 0.00000, true 0.16657, upper 0.39689
peak upper: inner 0.663988, certified 0.663989
peak lower: certified 0.542476, inner 0.542477
upper certificate: y0 0.75798, data term -0.13417
  error penalty 0.04019, largest |y_j| 50.09
max-weight spectrum: omega 0.973 E, weight 0.54248
max-weight spectrum: omega 1.750 E, weight 0.12151
max-weight spectrum: omega 4.366 E, weight 0.33601
min-weight spectrum: omega 0.973 E, weight 0.54248
min-weight spectrum: omega 1.750 E, weight 0.12151
min-weight spectrum: omega 4.366 E, weight 0.33601
coarse grid (0.25 E) peak maximum 0.657644
one-exponential gap bound 0.03687 at tau 6.0 1/E
allowed admixture at 0.25 E: weight 0.000263
peak, no weight below 0.8 E: 0.54248 to 0.66399
centred box, sigma 1e-03: 0.29146 to 0.82100, width 0.52954
centred box, sigma 1e-04: 0.52646 to 0.67312, width 0.14665
centred box, sigma 1e-05: 0.58233 to 0.63108, width 0.04875
fresh data sets 20000: box coverage 0.9928
pilot certificates: coverage 1.0000, z 2.5758
pilot standard errors: lower 0.00984, upper 0.00576
mean pilot bounds 0.55456 to 0.65054
```
